# Lenz–Jensen screening function from its trial density

**Premises and conventions.** A neutral, spherical atom has a point nucleus of charge $Zq$ and a fixed electron number density $n(r)$. Here $q>0$ is the elementary charge, $r$ is the distance from the nucleus, and SI units are used. The screening function $\varphi$ is defined through the electrostatic potential,

$$V(r)=\frac{Zq}{4\pi\varepsilon_0 r}\,\varphi(r).$$

The trial density has a length $s>0$, a number $c\ge 0$ and a prefactor $N$:

$$n(r)=N\,\frac{e^{-y}(1+cy)^3}{y^3},\qquad y=\sqrt{r/s}.$$

The claim is that

$$\varphi=e^{-y}\left(1+y+b_2y^2+b_3y^3+b_4y^4\right),$$

$$b_2=\frac{3c+15c^2+27c^3}{D},\quad b_3=\frac{3c^2+7c^3}{D},\quad b_4=\frac{c^3}{D},\quad D=1+9c+36c^2+60c^3.$$

The comments below prove it, then fix $s$ and $c$ by an energy minimum. A subscript $y$ denotes $d/dy$, and a prime on $\varphi$ denotes $d/dr$.

## Comment 1. Where the nucleus goes in Poisson's equation

For $r>0$ the charge density is that of the electrons, $-qn$. Poisson's equation is therefore $\nabla^2V=qn/\varepsilon_0$. For a spherical potential $\nabla^2V=(rV)''/r$, and $rV=Zq\varphi/(4\pi\varepsilon_0)$. Hence

$$\varphi''(r)=\frac{4\pi r\,n(r)}{Z}.$$

The nucleus has dropped out of the differential equation and returns as a boundary condition. To see this, build the electrons' potential from spherical shells. A shell of radius $r'$ contributes in proportion to $1/\max(r,r')$, which is at most $1/r'$. The magnitude of the electrons' potential is thus bounded by its value at the centre, which is proportional to

$$\int_0^\infty r\,n\,dr=2s^2N\int_0^\infty e^{-y}(1+cy)^3\,dy .$$

This integral is finite, although $n$ itself diverges as $r^{-3/2}$. Multiplied by $r$, the electrons' potential vanishes at $r=0$, and the nuclear term alone remains:

$$\varphi(0)=1.$$

At large $r$, the shells inside $r$ cancel the nuclear charge because the atom is neutral. The shells outside contribute to $\varphi$ at most the fraction of electrons beyond $r$, which tends to zero. So

$$\varphi(\infty)=0.$$

## Comment 2. The change of variable, with its factor 4

From $r=sy^2$ follows $dr=2sy\,dy$, so that

$$\frac{d}{dr}=\frac{1}{2sy}\frac{d}{dy},\qquad
\varphi''=\frac{1}{4s^2y}\frac{d}{dy}\left(\frac{\varphi_y}{y}\right).$$

The inner factor $1/y$ must stay under the second derivative. The right-hand side of Poisson's equation becomes

$$\frac{4\pi rn}{Z}=\frac{4\pi sN}{Z}\,\frac{e^{-y}(1+cy)^3}{y}.$$

Both sides carry one factor $1/y$. Cancelling it gives

$$\frac{d}{dy}\left(\frac{\varphi_y}{y}\right)=K\,e^{-y}(1+cy)^3,\qquad K=\frac{16\pi s^3N}{Z}.$$

The cube in the density leaves a polynomial times an exponential, and two elementary integrations finish the problem.

## Comment 3. The first integration and its constant

Seek an antiderivative of the form $-e^{-y}P(y)$ with a polynomial $P$. Since

$$\frac{d}{dy}\left(-e^{-y}P\right)=e^{-y}(P-P_y),$$

the requirement is $P-P_y=f$ with $f=(1+cy)^3$. The sum of $f$ and all its derivatives satisfies it, because in the difference $P-P_y$ each term except the first cancels. The fourth derivative of a cubic is zero, so the sum stops:

$$P=(1+cy)^3+3c(1+cy)^2+6c^2(1+cy)+6c^3 .$$

Sorted by powers, $P=p_0+p_1y+p_2y^2+p_3y^3$ with

$$\begin{aligned}
p_0&=1+3c+6c^2+6c^3, & p_1&=3c+6c^2+6c^3,\\
p_2&=3c^2+3c^3, & p_3&=c^3 .
\end{aligned}$$

The general first integral is $\varphi_y/y=-Ke^{-y}P+C_1$. A nonzero $C_1$ would add $C_1y^2/2$ to $\varphi$, which is unbounded at large $y$ and contradicts $\varphi(\infty)=0$. Therefore $C_1=0$ and

$$\varphi_y=-K\,y\,e^{-y}P(y).$$

For $c\ge0$ the polynomial $P$ is positive, and for $N>0$ so is $K$. Thus $\varphi$ falls strictly with distance.

## Comment 4. The second integration, coefficient by coefficient

Write $\varphi=Ke^{-y}G(y)+C_2$ with a polynomial $G=g_0+g_1y+\dots+g_4y^4$. The condition $\varphi(\infty)=0$ gives $C_2=0$. Differentiation gives $\varphi_y=-Ke^{-y}(G-G_y)$, so $G$ must satisfy

$$G-G_y=yP .$$

The coefficient of $y^k$ in $G-G_y$ is $g_k-(k+1)g_{k+1}$. Comparing with $yP$ from the highest power downwards yields

$$\begin{aligned}
g_4&=p_3=c^3,\\
g_3&=p_2+4g_4=3c^2+7c^3,\\
g_2&=p_1+3g_3=3c+15c^2+27c^3,\\
g_1&=p_0+2g_2=1+9c+36c^2+60c^3=D,\\
g_0&=0+g_1=D .
\end{aligned}$$

The last line explains the two unit coefficients in the final formula. The polynomial $yP$ has no constant term, so $g_0=g_1$ for each value of $c$. Equivalently, $\varphi_y$ vanishes at $y=0$, and the linear term of the polynomial must cancel the linear term of $e^{-y}$.

The condition $\varphi(0)=1$ now reads $KD=1$. Dividing $G$ by $D$ gives the claimed $\varphi$, with $b_k=g_k/D$. This completes the solution of Poisson's equation.

## Comment 5. The prefactor is fixed once, not twice

The relation $KD=1$ means

$$N=\frac{Z}{16\pi s^3D}.$$

Counting electrons must give the same $N$. The volume element is $4\pi r^2dr=8\pi s^3y^5dy$, so

$$\int n\,d^3r=8\pi s^3N\int_0^\infty y^2e^{-y}(1+cy)^3dy .$$

With $\int_0^\infty y^ke^{-y}dy=k!$, the integral on the right is

$$2!+3c\,3!+3c^2\,4!+c^3\,5!=2+18c+72c^2+120c^3=2D .$$

Setting the electron number to $Z$ reproduces the prefactor. Neutrality and $\varphi(0)=1$ are thus one condition here once $\varphi(\infty)=0$ has been imposed. The general reason is an integration by parts:

$$\frac1Z\int_0^\infty4\pi r^2n\,dr=\int_0^\infty r\varphi''\,dr=\left[r\varphi'-\varphi\right]_0^\infty=\varphi(0),$$

where $r\varphi'=y\varphi_y/2$ vanishes at both ends.

## Comment 6. What the square root does near the nucleus

The form $1+y$ might suggest a term in $\sqrt r$ near the nucleus. There is none. Integrating $P_y-P=-f$ with the factor $e^{-y}$ gives

$$e^{-y}P=p_0-\int_0^ye^{-t}(1+ct)^3dt=p_0-y+O(y^2).$$

Inserting this into $\varphi_y=-ye^{-y}P/D$ and integrating from $\varphi(0)=1$ yields

$$\varphi=1-\frac{p_0}{2D}\,\frac rs+\frac{1}{3D}\left(\frac rs\right)^{3/2}+O(r^2).$$

The linear term lowers the potential near the nucleus by a finite constant. The term in $r^{3/2}$ comes from the $r^{-3/2}$ divergence of the density: its second derivative is proportional to $r^{-1/2}$, as is $rn$.

## Comment 7. $\varphi$ is not the fraction of nuclear charge left uncovered

Let $F$ be the fraction of the electrons inside radius $r$. The integration by parts of Comment 5, stopped at $r$, gives

$$F=1-\varphi+r\varphi'=1-\varphi+\tfrac12y\varphi_y .$$

The net charge inside $r$ is therefore $Zq(1-F)=Zq(\varphi-r\varphi')$. This is larger than $Zq\varphi$ at finite $r>0$, because $\varphi'<0$. The difference is the work of the shells outside $r$. They exert no force at $r$, but they shift the potential there. The charge $1-F$ governs the field, and $\varphi$ governs the potential energy.

## Comment 8. The coefficients in numbers

For $c=$ 0.265 the formulas give the following values.

| Quantity | Value |
|---|---|
| $D$ | 7.030 |
| $b_2$ | 0.3344 |
| $b_3$ | 0.0485 |
| $b_4$ | 0.002647 |

Poisson's equation supplies these coefficients for a given $c$. It selects neither $c$ nor $s$. Both need a further premise, which the next two comments introduce.

## Comment 9. The length $s$ from an energy minimum

Take the Thomas–Fermi energy as the quantity to be minimised. Its kinetic part assigns to each volume element the kinetic energy of a uniform, spin-unpolarised, noninteracting and nonrelativistic electron gas of the local density. Its electrostatic part contains the attraction to the nucleus and the classical repulsion of the electrons. Exchange and correlation are left out. With the Bohr radius $a_0$ and the Hartree energy $E_h$, one has $q^2/(4\pi\varepsilon_0)=E_ha_0$.

*Kinetic energy.* The functional is

$$T=C_FE_ha_0^2\int n^{5/3}d^3r,\qquad C_F=\tfrac{3}{10}(3\pi^2)^{2/3}.$$

The power $5/3$ turns $(1+cy)^3/y^3$ into $(1+cy)^5/y^5$, and the volume element cancels $y^5$. Therefore

$$T=E_ha_0^2\,\frac{Z^{5/3}}{s^2}\,\tau,\qquad
\tau=\frac{8\pi C_FJ}{(16\pi D)^{5/3}},\qquad
J=\int_0^\infty e^{-5y/3}(1+cy)^5dy .$$

Expanding the fifth power and writing $u=3c/5$ gives

$$J=\tfrac35\left(1+5u+20u^2+60u^3+120u^4+120u^5\right).$$

*Electrostatic energy.* The attraction contains $\int n\,d^3r/r$, for which Comment 1 supplies the substitution and Comment 3 the integral $\int_0^\infty e^{-y}(1+cy)^3dy=p_0$. It equals $-E_ha_0Z^2p_0/(2sD)$. The electrons' own potential has magnitude $Zq(1-\varphi)/(4\pi\varepsilon_0r)$. With the factor $\tfrac12$ against double counting, the repulsion is

$$E_ha_0\frac{Z^2}{4sD}(p_0-M),\qquad M=\int_0^\infty e^{-y}(1+cy)^3\varphi\,dy .$$

The sum of both terms is

$$U=-E_ha_0\frac{Z^2}{s}\,\beta,\qquad \beta=\frac{p_0+M}{4D}.$$

Since $\int_0^\infty y^ke^{-2y}dy=k!/2^{k+1}$, the remaining integral is elementary:

$$\begin{aligned}
M={}&\tfrac34+\tfrac32c+\tfrac{15}8c^2+\tfrac98c^3
+b_2\left(\tfrac14+\tfrac98c+\tfrac94c^2+\tfrac{15}8c^3\right)\\
&+b_3\left(\tfrac38+\tfrac94c+\tfrac{45}8c^2+\tfrac{45}8c^3\right)
+b_4\left(\tfrac34+\tfrac{45}8c+\tfrac{135}8c^2+\tfrac{315}{16}c^3\right).
\end{aligned}$$

*Minimum over $s$.* The total $T+U$ is a positive term in $1/s^2$ and a negative term in $1/s$. Setting its derivative to zero gives one positive solution,

$$s=\frac{2\tau}{\beta}\,a_0Z^{-1/3}.$$

It is a minimum, because the energy tends to $+\infty$ for $s\to0$ and to zero from below for $s\to\infty$. The minimum energy is

$$E_{\min}=-\frac{\beta^2}{4\tau}\,E_hZ^{7/3}.$$

For $c=$ 0.265 the first formula gives $s/(a_0Z^{-1/3})=$ 0.09165. In terms of the Thomas–Fermi length $a=\tfrac12(3\pi/4)^{2/3}a_0Z^{-1/3}$, this means that $y^2$ equals 9.66 times $r/a$.

## Comment 10. The number $c$, and a stationary point to avoid

Both $\tau$ and $\beta$ depend on $c$ but not on $Z$. The energy minimum therefore selects one $c$ for all $Z$ within this model. Numerical minimisation of $-\beta^2/(4\tau)$ over $0\le c\le1$ gives $c=$ 0.265.

Solving for a zero derivative alone can lead to $c=0$ instead. At this point the logarithm of the normalised density has the derivatives

$$\frac{\partial\ln n}{\partial c}=3y-9,\qquad
s\,\frac{\partial\ln n}{\partial s}=\frac{y-3}{2},$$

taken at fixed $r$. The first is six times the second. To first order, switching on $c$ thus repeats a change of $s$, and the energy is already stationary with respect to $s$. Hence $c=0$ is a stationary point as well. The energies separate the two: the coefficient $-\beta^2/(4\tau)$ is −0.7566 at $c=0$ and −0.7678 at $c=$ 0.265. The second is lower.

## Comment 11. Illustration: a proton meets a Ge atom in a SiGe layer

A proton is implanted into a SiGe layer with a kinetic energy of 5 keV and moves head-on towards a Ge atom at rest, with $Z=$ 32 and mass $m_{\mathrm{Ge}}=$ 72.63 amu. The model uses these premises:

- The Ge atom is free and neutral, and its electron density stays frozen in the Lenz–Jensen form with $c=$ 0.265.
- Neighbouring atoms exert no force, so the composition of the layer does not enter.
- The motion is classical and nonrelativistic, and no energy goes into electronic excitation.

The length of Comment 9 becomes $s=$ 1.53 pm. The energy of relative motion is

$$E_r=E_0\,\frac{m_{\mathrm{Ge}}}{m_{\mathrm{Ge}}+m_p},$$

which equals 4.932 keV. At the turning point the relative velocity is zero, and all of $E_r$ is potential energy:

$$E_r=\frac{Zq^2}{4\pi\varepsilon_0r_{\min}}\,\varphi(r_{\min}).$$

Define the turning distance for an unscreened nucleus, $r_C=Zq^2/(4\pi\varepsilon_0E_r)$. With $r_{\min}=sy^2$ the condition reads

$$y^2=\frac{r_C}{s}\,\varphi(y).$$

The left side rises with $y$ and the right side falls, by Comment 3, so there is one solution.

| Quantity | Value |
|---|---|
| $r_C$ | 9.34 pm |
| $y$ at the turning point | 1.99 |
| $\varphi(r_{\min})$ | 0.648 |
| $r_{\min}$ | 6.05 pm |
| electron fraction $F$ inside $r_{\min}$ | 0.115 |

Screening shortens the turning distance by the factor $\varphi(r_{\min})=r_{\min}/r_C$. The fraction $F$ is smaller than $1-\varphi$, as Comment 7 requires: part of the reduction in potential energy comes from electrons farther out than the proton gets.